# Slow coupling fluctuations and the leading non-Condon correction

## Problem

A model gate oxide contains two defects. An electron passes from the donor defect D to the acceptor defect A by non-adiabatic transfer. An external drive modulates the tunnelling barrier between the defects, so that the electronic coupling $V(t)$ fluctuates in time.

(a) Express the transfer rate through the correlation function of $V$.
(b) Expand this function for slow fluctuations.
(c) Find the leading rate $k_0$ and the first correction $k_2$ due to the motion of $V$.
(d) Discuss the sign of $k_2$ and the ratio of forward to reverse rates.
(e) Evaluate the result for a sinusoidal drive.

## Premises and conventions

1. **Energies.** A classical lattice coordinate $q$ sets the energies of the two electronic states,
$$U_D=\lambda q^2,\qquad U_A=\lambda(q-1)^2+\Delta G .$$
Here $\lambda>0$ is the reorganisation energy and $\Delta G$ is the free energy of A minus that of D. In the donor state, $q$ has the Boltzmann distribution at temperature $T$.

2. **Frozen lattice.** During a coherent evolution of duration $\theta$, $q$ stays fixed. Between such evolutions its equilibrium distribution is restored, so the slope of the transfer probability in $\theta$ is the rate constant.

3. **Prescribed coupling.** $V(t)$ is a real, stationary classical process, independent of $q$ and unaffected by the transfer. It is smooth enough for $\langle V^2\rangle$, $\langle\dot V^2\rangle$ and $\langle\ddot V^2\rangle$ to be finite and for its correlation function to have four continuous derivatives.

4. **Weak coupling.** With
$$m=\Delta G+\lambda,\qquad \sigma^2=2\lambda k_BT,$$
there is a window of durations $\theta$ much longer than both $\hbar/\sigma$ and $\hbar|m|/\sigma^2$, yet much shorter than $\hbar/\sqrt{\langle V^2\rangle}$.

Angle brackets denote averages over the process $V$ or over $q$, as appropriate. A dot denotes a time derivative.

## Solution

### (a) The rate as a time integral

**Gap distribution.** The energy gap is
$$X=U_A-U_D=\Delta G+\lambda-2\lambda q .$$
The Boltzmann weight $e^{-\lambda q^2/k_BT}$ is Gaussian, with $\langle q\rangle=0$ and $\langle q^2\rangle=k_BT/(2\lambda)$. Since $X$ is linear in $q$, it is also Gaussian. Its mean is $m$ and its variance is
$$4\lambda^2\langle q^2\rangle=2\lambda k_BT=\sigma^2 .$$

**Amplitude.** Write the electronic state as
$$|\psi\rangle=c_D e^{-iU_Dt/\hbar}|D\rangle+c_A e^{-iU_At/\hbar}|A\rangle .$$
The Schrödinger equation gives $i\hbar\dot c_A=V(t)e^{iXt/\hbar}c_D$. Starting from $c_D=1$, $c_A=0$, first-order perturbation theory yields
$$c_A(\theta)=-\frac{i}{\hbar}\int_0^\theta V(t)e^{iXt/\hbar}\,dt .$$
The Cauchy–Schwarz inequality gives $\langle|c_A|^2\rangle\le\theta^2\langle V^2\rangle/\hbar^2$, which is small in the window of premise 4.

**Average probability.** Define
$$C(s)=\langle V(t+s)V(t)\rangle,\qquad G(s)=\langle e^{iXs/\hbar}\rangle=\exp\!\left(\frac{ims}{\hbar}-\frac{\sigma^2s^2}{2\hbar^2}\right).$$
The second expression is the characteristic function of a Gaussian variable. Because $V$ and $X$ are independent, the average of the product factorises:
$$P(\theta)=\frac1{\hbar^2}\int_0^\theta\!\!\int_0^\theta C(t_1-t_2)\,G(t_1-t_2)\,dt_1dt_2 .$$
For fixed $s=t_1-t_2$, the remaining time variable covers an interval of length $\theta-|s|$. Hence
$$P(\theta)=\frac1{\hbar^2}\int_{-\theta}^{\theta}(\theta-|s|)\,C(s)G(s)\,ds,\qquad
\frac{dP}{d\theta}=\frac1{\hbar^2}\int_{-\theta}^{\theta}C(s)G(s)\,ds .$$
The moving limits add nothing to the derivative, because $\theta-|s|$ vanishes there.

In the stated window the Gaussian factor permits the limits to be extended to infinity. Since $C$ is real and even, the odd imaginary part of $G$ integrates to zero. The rate is therefore
$$\boxed{k=\frac1{\hbar^2}\int_{-\infty}^{\infty}C(s)\cos\!\left(\frac{ms}{\hbar}\right)e^{-\sigma^2s^2/2\hbar^2}\,ds}$$

### (b) Expansion for slow coupling

At zero delay,
$$C(0)=\langle V^2\rangle=\langle V\rangle^2+\operatorname{var}(V).$$
Stationarity makes $C$ even, so $C'(0)=0$. It also makes $\langle\dot V(t+s)V(t)\rangle$ independent of $t$. Differentiating this average with respect to $t$ gives
$$0=\langle\ddot V(t+s)V(t)\rangle+\langle\dot V(t+s)\dot V(t)\rangle .$$
The first term is $C''(s)$, and therefore $C''(0)=-\langle\dot V^2\rangle$. Taylor's theorem now gives
$$C(s)=\langle V^2\rangle-\tfrac12\langle\dot V^2\rangle s^2+r(s),\qquad |r(s)|\le\tfrac1{24}\langle\ddot V^2\rangle s^4 .$$
The bound follows from $C''''(s)=\langle\ddot V(t+s)\ddot V(t)\rangle$ and the Cauchy–Schwarz inequality.

To define the slow limit, replace $V(t)$ by $V(\varepsilon t)$ and let $\varepsilon\to0$ at fixed $m$ and $\sigma$. The quadratic term is then of order $\varepsilon^2$. The remainder is of order $\varepsilon^4$, also after integration with the Gaussian factor.

### (c) The two rate terms

**Constant term.** Completing the square in the Gaussian integral gives
$$I(m)=\int_{-\infty}^{\infty}\cos\!\left(\frac{ms}{\hbar}\right)e^{-\sigma^2s^2/2\hbar^2}ds
=\frac{\hbar\sqrt{2\pi}}{\sigma}e^{-m^2/2\sigma^2}.$$
With $C(s)$ replaced by $\langle V^2\rangle$, the rate is
$$k_0=\frac{\langle V^2\rangle I(m)}{\hbar^2}
=\frac{2\pi}{\hbar}\frac{\langle V^2\rangle}{\sqrt{4\pi\lambda k_BT}}
\exp\!\left[-\frac{(\Delta G+\lambda)^2}{4\lambda k_BT}\right].$$
This is the Marcus rate with the mean-square coupling. It includes the variance of $V$, but not its motion.

**Quadratic term.** Differentiating $I$ twice with respect to $m$ brings down a factor $-s^2/\hbar^2$ under the integral. The Gaussian decay justifies the interchange of differentiation and integration. Thus
$$\int_{-\infty}^{\infty}s^2\cos\!\left(\frac{ms}{\hbar}\right)e^{-\sigma^2s^2/2\hbar^2}ds
=-\hbar^2\frac{d^2I}{dm^2}.$$
From the explicit form of $I$,
$$\frac{dI}{dm}=-\frac{m}{\sigma^2}I,\qquad
\frac{d^2I}{dm^2}=\left(\frac{m^2}{\sigma^4}-\frac1{\sigma^2}\right)I=\frac{m^2-\sigma^2}{\sigma^4}I .$$
The coefficient $-\frac12\langle\dot V^2\rangle$ in $C(s)$ supplies a second minus sign:
$$k_2=-\frac{\langle\dot V^2\rangle}{2\hbar^2}\left(-\hbar^2\frac{d^2I}{dm^2}\right)
=\frac{\langle\dot V^2\rangle}{2}\,\frac{m^2-\sigma^2}{\sigma^4}\,I(m).$$
Division by $k_0=\langle V^2\rangle I(m)/\hbar^2$ gives the required result:
$$\boxed{\frac{k_2}{k_0}=\frac{\hbar^2\langle\dot V^2\rangle}{2\langle V^2\rangle}\,
\frac{(\Delta G+\lambda)^2-2\lambda k_BT}{(2\lambda k_BT)^2}}$$
Through order $\varepsilon^2$, the rate is $k=k_0+k_2$.

### (d) Sign and reverse rate

For $\langle\dot V^2\rangle>0$, the motion of the coupling raises the rate if $|\Delta G+\lambda|>\sqrt{2\lambda k_BT}$ and lowers it if the inequality is reversed. At $\Delta G=-\lambda$ the correction is negative:
$$\frac{k_2}{k_0}=-\frac{\hbar^2\langle\dot V^2\rangle}{4\langle V^2\rangle\lambda k_BT}.$$

For the reverse transfer, the initial distribution is centred at $q=1$. The relevant gap is $-X$, with mean $\lambda-\Delta G$ and the same variance $\sigma^2$. The reverse rate thus follows from the forward one by $\Delta G\to-\Delta G$. The leading rates obey
$$\frac{k_{0,f}}{k_{0,r}}=e^{-\Delta G/k_BT}.$$
The difference of the squared mean gaps is $(\lambda+\Delta G)^2-(\lambda-\Delta G)^2=4\lambda\Delta G$. To order $\varepsilon^2$ this gives
$$\frac{k_f}{k_r}=e^{-\Delta G/k_BT}\left[1+\frac{\hbar^2\langle\dot V^2\rangle\,\Delta G}{2\langle V^2\rangle\lambda(k_BT)^2}\right].$$
For $\Delta G\ne0$ and a moving coupling, the bracket differs from one, so the rates do not satisfy detailed balance at temperature $T$. The result therefore describes a prescribed drive. It does not describe a coupling mode that belongs to the same thermal equilibrium as the lattice.

### (e) Numerical illustration: a driven defect pair

Let the drive produce
$$V(t)=\bar V+\sqrt2\,\delta\cos(\omega t+\varphi),$$
with $\varphi$ uniformly distributed over one period. Averaging over $\varphi$ gives
$$C(s)=\bar V^2+\delta^2\cos\omega s,\qquad
\langle V^2\rangle=\bar V^2+\delta^2,\qquad
\langle\dot V^2\rangle=\delta^2\omega^2 .$$

The temperature is 300 K. All other parameters are assumed values of the model:

| Quantity | Assumed value |
|---|---:|
| $\lambda$ | 0.8 eV |
| $\Delta G$ | −0.2 eV |
| $\bar V$ | 0.2 meV |
| $\delta$ | 0.1 meV |
| $\hbar\omega$ | 30 meV |

**Gap and time window.** The mean gap is $m=$ 0.600 eV and its standard deviation is $\sigma=$ 0.203 eV. The two lower time scales are $\hbar/\sigma=$ 3.24 × 10⁻¹⁵ s and $\hbar|m|/\sigma^2=$ 9.55 × 10⁻¹⁵ s. The upper scale is $\hbar/\sqrt{\langle V^2\rangle}=$ 2.94 × 10⁻¹² s. Both lower scales are less than one hundredth of the upper one, which leaves room for the required window.

**Rate.** The Marcus term is
$k_0=$ 1.21 × 10⁷ s⁻¹.
The variance of the coupling supplies 20.0 per cent of this value. The boxed correction gives
$k_2/k_0=$ 0.0168, or $k_2=$ 2.02 × 10⁵ s⁻¹.
It is positive because $m>\sigma$ for these parameters.

**Check without the slow expansion.** In the rate integral, use
$$\cos(\omega s)\cos(ms/\hbar)=\tfrac12\left[\cos\frac{(m+\hbar\omega)s}{\hbar}+\cos\frac{(m-\hbar\omega)s}{\hbar}\right].$$
The oscillating part of $C$ then contributes $\frac12\delta^2[I(m+\hbar\omega)+I(m-\hbar\omega)]/\hbar^2$. Inserting $I$ gives
$$\frac{k}{k_0}-1=\frac{\delta^2}{\bar V^2+\delta^2}
\left[\cosh\!\left(\frac{\hbar\omega m}{\sigma^2}\right)e^{-(\hbar\omega)^2/2\sigma^2}-1\right].$$
To second order in $\omega$, the square bracket is $(\hbar\omega)^2(m^2-\sigma^2)/(2\sigma^4)$, in agreement with the boxed result. Numerically, the full expression gives 0.0169, compared with 0.0168 from the leading correction. The two differ by less than one hundredth of the correction.

**Answer:** for the model defect pair, the motion of the coupling raises the Marcus rate by 1.68 per cent at leading order, to $k_0+k_2=$ 1.23 × 10⁷ s⁻¹.